# Composing Scattering Matrices for Tiny Transmissions through a Thick Oxide

## The result

An electron meets an oxide barrier that has been cut into thin slices. If the slices are joined through their scattering matrices, the transmission $T$ keeps a small relative error even when $T$ is far below the machine precision $\varepsilon=2.2\times10^{-16}$. If they are joined by multiplying transfer matrices, the stored product $M$ violates flux conservation by about

$$|\det M-1|\sim \frac{\varepsilon}{T}, \qquad (1)$$

and a wave carried forward through $M$ emerges with a false flux once $T$ drops below about $\varepsilon$.

Two qualifications belong to this statement. With one channel, $M$ still holds the correct $T$ in one of its elements, and $1/|M_{22}|^2$ recovers it. With several coupled channels that decay at different rates, the corresponding matrix inverse can fail as well, while in a uniform barrier the scattering matrix still gives the total transmission. The scattering scheme has conditions of its own: the energy must not lie on an extremely sharp resonance, the numbers must not underflow, and with several channels the total must not rest on amplitudes buried beneath the rounding of larger ones.

## The model and a basis for the flux

Take one effective-mass band. In slice $j$ the potential $V$ and the mass $m$, in units of the free-electron mass $m_0$, are constant. The wavefunction $\psi$ and $u=\psi'/m$ are continuous at every boundary. Inside a slice of width $h$,

$$\psi''=\kappa^2\psi,\qquad \kappa^2=\frac{2m_0m\,(V-E)}{\hbar^2},$$

so that, with $C=\cosh\kappa h$,

$$\psi(h)=C\,\psi(0)+\frac{m}{\kappa}\sinh(\kappa h)\,u(0),\qquad u(h)=\frac{\kappa}{m}\sinh(\kappa h)\,\psi(0)+C\,u(0). \qquad (2)$$

Where $E>V$, $\kappa$ is imaginary, but all four coefficients remain real.

The particle flux is $(\hbar/m_0)\,\mathrm{Im}(\psi^*u)$. Plane waves do not display it conveniently inside the barrier, where they become real exponentials. I therefore define amplitudes $a$ (rightward) and $b$ (leftward) with one fixed number $q>0$:

$$\psi=\frac{a+b}{\sqrt q},\qquad u=i\sqrt q\,(a-b). \qquad (3)$$

Then $\psi^*u=i(|a|^2-|b|^2)+i(ab^*-a^*b)$. The last bracket is imaginary, so its product with $i$ is real and drops out of the imaginary part:

$$\mathrm{Im}(\psi^*u)=|a|^2-|b|^2 .$$

This holds in every slice, evanescent or not. In a lead with wave number $k$, the choice $q=k/m$ makes $a$ and $b$ the true travelling waves.

## The naive scheme

Put $x=\sqrt q\,\psi=a+b$ and $y=u/\sqrt q=i(a-b)$. Equation (2) becomes

$$x'=Cx+\alpha y,\quad y'=\beta x+Cy,\qquad \alpha=\frac{mq\sinh\kappa h}{\kappa},\quad \beta=\frac{\kappa\sinh\kappa h}{mq},$$

where primes now mark values at the right face. Since $a'=(x'-iy')/2$ and $b'=(x'+iy')/2$, substitution gives

$$2a'=C(a+b)+i\alpha(a-b)-i\beta(a+b)+C(a-b),$$
$$2b'=C(a+b)+i\alpha(a-b)+i\beta(a+b)-C(a-b).$$

Collecting $a$ and $b$,

$$\begin{pmatrix}a'\\b'\end{pmatrix}=\begin{pmatrix}D^*&-G\\G&D\end{pmatrix}\begin{pmatrix}a\\b\end{pmatrix},\quad D=C-\frac{i(\alpha-\beta)}2,\quad G=\frac{i(\alpha+\beta)}2. \qquad (4)$$

Because $G$ is imaginary, $-G=G^*$, and the determinant is

$$|D|^2-|G|^2=C^2+\frac{(\alpha-\beta)^2}{4}-\frac{(\alpha+\beta)^2}{4}=C^2-\alpha\beta=\cosh^2\kappa h-\sinh^2\kappa h=1 .$$

Each slice matrix thus has the form $\begin{pmatrix}\mu^*&\nu^*\\ \nu&\mu\end{pmatrix}$, and multiplying two such matrices gives another. For this form the cross terms in $|a'|^2-|b'|^2$ cancel, leaving

$$|a'|^2-|b'|^2=(|\mu|^2-|\nu|^2)(|a|^2-|b|^2).$$

Flux conservation and $\det M=1$ are therefore the same statement.

The naive scheme multiplies all the matrices and then imposes the boundary condition. For incidence from the left, $b'=0$, so $b=-(M_{21}/M_{22})\,a$ and

$$t=M_{11}-\frac{M_{12}M_{21}}{M_{22}}=\frac{\det M}{M_{22}}. \qquad (5)$$

For incidence from the right, $a=0$, and the second row gives $t'=1/M_{22}$ directly. Reciprocity, $t=t'$, is again the condition $\det M=1$.

## What goes wrong

With exact arithmetic, $|M_{22}|^2=1/T$ and $|M_{21}|^2=1/T-1$. For a thick oxide these are two enormous numbers that differ by one. Stored entries have relative errors of order $\varepsilon$, so each square is uncertain by about $\varepsilon/T$, and so is the difference. That is equation (1). The information has gone from the stored entries, and evaluating their determinant more carefully cannot bring it back.

The example is a barrier of 3.1 eV with oxide mass 0.5, entered at 0.1 eV from an electrode of mass 0.92. The exit electrode has the same mass, and its band edge is lowered by the voltage across the oxide. The field is held at 2 MV/cm while the thickness $d$ changes, and the slices are 0.02 nm wide. The determinants below were evaluated in 50-digit arithmetic from the double-precision entries, so they show the damage in the entries alone.

| $d$ (nm) | $T$ | $\lvert\det M-1\rvert$ | $T$ from (5) |
|---|---|---|---|
| 1 | $2.11\times10^{-6}$ | $2.3\times10^{-11}$ | $2.11\times10^{-6}$ |
| 2 | $1.83\times10^{-11}$ | $3.0\times10^{-6}$ | $1.83\times10^{-11}$ |
| 4 | $4.33\times10^{-21}$ | $1.1\times10^{4}$ | $5.1\times10^{-13}$ |
| 6 | $6.42\times10^{-30}$ | $2.9\times10^{13}$ | $5.2\times10^{-3}$ |
| 8 | $7.75\times10^{-38}$ | $4.8\times10^{21}$ | $1.8\times10^{6}$ |

At 8 nm, $|M_{22}|=3.59\times10^{18}$. Its square times $\varepsilon$ is $2.9\times10^{21}$, close to the determinant error of $4.8\times10^{21}$. Equation (5) then gives $|t|\approx4.8\times10^{21}/3.59\times10^{18}\approx1.3\times10^3$, and hence a "transmission" of $1.8\times10^6$: more than a million electrons leave for each one that arrives.

The 4 nm row is more deceptive. The false $T$ is too large by a factor of about $10^8$, yet it is still so small that $R+T$ looks like one. In general, once the determinant error dominates, (5) returns about $(\varepsilon/\sqrt T)^2=\varepsilon^2/T$. The transmission is wrong from $T\sim\varepsilon$ downwards, but the flux balance becomes visibly absurd only near $T\sim\varepsilon^2$.

## What a sound scheme must store

The damage comes from recovering a small quantity as a difference of large ones. The remedy is suggested by the element that survives. Let part $A$ lie to the left of part $B$, so that $M=M^BM^A$. Then

$$M_{22}=M^B_{22}M^A_{22}+M^B_{21}M^A_{12}
=M^B_{22}M^A_{22}\left(1+\frac{M^B_{21}}{M^B_{22}}\frac{M^A_{12}}{M^A_{22}}\right).$$

The ratios are reflection amplitudes. Incidence from the left gave $r=-M_{21}/M_{22}$. Incidence from the right gives $a'=M_{12}b=(M_{12}/M_{22})\,b'$, so $r'=M_{12}/M_{22}$. Taking the reciprocal,

$$t=\frac{t_B\,t_A}{1-r'_Ar_B}. \qquad (6)$$

The small number is now a product of less small numbers, and multiplication preserves relative accuracy. The quantities to store are the bounded amplitudes $r,r'$ and the decaying amplitudes $t,t'$. The large elements of $M$ are never needed.

For one slice, (4) gives these amplitudes at once:

$$t=t'=\frac1D,\qquad r=r'=-\frac GD. \qquad (7)$$

Flux is conserved because $|r|^2+|t|^2=(|G|^2+1)/|D|^2=1$.

## The composition rule

Equation (6) needs an updated $r'$ at every step, and several channels need matrices whose order matters. Both follow from the waves between the two parts. Let $c$ travel right and $d$ travel left there:

$$b=r_Aa+t'_Ad,\quad c=t_Aa+r'_Ad,\quad d=r_Bc+t'_Bb',\quad a'=t_Bc+r'_Bb'.$$

For incidence from the left, $b'=0$ and $d=r_Bc$. Hence $(1-r'_Ar_B)c=t_Aa$, and

$$t=t_B(1-r'_Ar_B)^{-1}t_A,\qquad r=r_A+t'_Ar_B(1-r'_Ar_B)^{-1}t_A. \qquad (8)$$

For incidence from the right, $a=0$ and $c=r'_Ad$. Hence $(1-r_Br'_A)d=t'_Bb'$, and

$$t'=t'_A(1-r_Br'_A)^{-1}t'_B,\qquad r'=r'_B+t_Br'_A(1-r_Br'_A)^{-1}t'_B. \qquad (9)$$

Expanding the inverse as $1+r'_Ar_B+\dots$ shows its meaning: each term adds one more round trip between the parts.

The contacts join the reference value $q$ to the electrodes. At a change from $q_1$ to $q_2$, continuity of $\psi$ and $u$ with $b'=0$ gives

$$a+b=\sqrt{q_1/q_2}\;a',\qquad a-b=\sqrt{q_2/q_1}\;a'.$$

The sum and the difference of these equations yield

$$t=\frac{2\sqrt{q_1q_2}}{q_1+q_2},\qquad r=\frac{q_1-q_2}{q_1+q_2}. \qquad (10)$$

Exchanging $q_1$ and $q_2$ gives $t'=t$ and $r'=-r$. The algorithm is then:

1. Start with the contact from $q_L=k_L/m_L$ to $q$.
2. For each slice from left to right, form (7) and attach it with (8) and (9).
3. Attach the contact from $q$ to $q_R=k_R/m_R$ and take $T=|t|^2$.

No extra velocity factor appears in $T$, because the amplitudes already carry unit flux.

## Why the relative error stays small

Differentiating the logarithm of (6) gives

$$\frac{\delta t}{t}=\frac{\delta t_A}{t_A}+\frac{\delta t_B}{t_B}+\frac{\delta(r'_Ar_B)}{1-r'_Ar_B}, \qquad (11)$$

plus a few $\varepsilon$ for the arithmetic of the step. The smallness of $t$ appears nowhere as an amplifier. What matters is the denominator. Since $|r'_A|\le1$, it obeys $|1-r'_Ar_B|\ge1-|r_B|$. For a thin slice, $\sinh\kappa h\approx\kappa h$ and $|D|\ge1$, so

$$|r_B|\le|G|\approx\frac h2\left|mq-\frac{k^2}{mq}\right|\ \text{with}\ k^2=-\kappa^2,$$

which equals $\tfrac h2\,(mq+\kappa^2/mq)$ in the barrier. It is least for $q=\kappa/m$, where it is $\kappa h$. A reference value of that order is therefore sensible, though in exact arithmetic the answer does not depend on it; a $q$ many orders of magnitude away from $\kappa/m$ makes the denominators small and costs several digits.

Errors in $r'$ do not build up inside the barrier either. Beyond the first few slices, the solution that defines $r'$ grows towards the right nearly as $e^{\kappa z}$. An error admixes some $e^{-\kappa z}$, whose relative weight falls by $e^{-2\kappa h}$ in each slice.

The numbers agree with this. The same sliced barriers were integrated in 50-digit arithmetic, from the exit back to the entrance. Against that reference, the relative error of the composed $T$ is at most $6.5\times10^{-15}$ for all five thicknesses. At 8 nm the smallest denominator is 0.990. Changing $q$ from 10 to 2 nm$^{-1}$ alters $T$ by a relative $4\times10^{-16}$. The shortcut $1/|M_{22}|^2$ is equally good here, with errors up to $5.1\times10^{-15}$, as the factorisation behind (6) leads one to expect.

Flux balance alone would not have established this. At 8 nm the scattering matrix gives $|R+T-1|=1.6\times10^{-15}$, but replacing $T=7.7\times10^{-38}$ by zero would leave that figure unchanged. The balance tests $R$; the high-precision reference tests $T$.

## Two limits: open barriers and resonances

Above the barrier, $T$ is of order one and (1) predicts a determinant error of order $\varepsilon$, so the naive product is harmless there. At 4.0 eV the 8 nm oxide has $T=0.96816$, and the scattering scheme reproduces the reference to a relative $4\times10^{-16}$.

The opposite limit is a well between two opaque barriers. Let each barrier transmit $T_1$. On resonance the phase of $r'_Ar_B$ is zero, and the denominator is $1-|r'_A||r_B|=1-(1-T_1)=T_1$. By (11) a relative error of order $\varepsilon$ in $r'_Ar_B$ grows to order $\varepsilon/T_1$, and rounding accumulated over many slices raises it further. This describes two barriers joined as wholes. If the second barrier is attached in thin slices, every denominator stays near one, but the loss is the same: on resonance the solution that defines $r'$ decays towards the right in the second barrier, so an error in $r'$ grows by $e^{2\kappa h}$ per slice, and by about $1/T_1$ in all. If $T_1<\varepsilon$, the round-trip phase is not stored finely enough to locate the resonance, and the peak cannot be trusted. For one channel, the scheme is accurate for small transmissions caused by decay; it does not cure cancellation caused by a very sharp resonance.

Underflow is a simpler limit. For one channel, one can accumulate $\ln t=\ln t_A+\ln t_B-\ln(1-r'_Ar_B)$ in place of $t$ itself. The absolute rounding error of this large logarithm becomes a relative error of $t$, so digits are lost: the relative error of $T$ is of order $10^{-12}$ for 400 slices with $\ln T\approx-100$, and of order $10^{-10}$ for $10^4$ slices with $\ln T\approx-2500$.

## Coupled channels: the shortcut fails

If $1/M_{22}$ works, why build the scattering scheme at all? Coupled channels give the reason. Now $V$ is a symmetric matrix, $C,\alpha,\beta$ are functions of that matrix, and $M_{22}$ is a block with $t'=M_{22}^{-1}$. Suppose that two eigenchannels decay with $\kappa_1<\kappa_2$. The block contains parts of size $e^{\kappa_1d}$ and $e^{\kappa_2d}$, mixed in its entries. Rounding of order $\varepsilon e^{\kappa_2d}$ buries the smaller part when

$$(\kappa_2-\kappa_1)d>\ln(1/\varepsilon)\approx36 .$$

The smaller part of $M_{22}$ is the larger part of its inverse. What is lost is the dominant transmission.

As a numerical model, not a material prediction, take a uniform 20 nm barrier with mass 0.5, diagonal potentials of 3 and 6 eV and a coupling of 0.5 eV. Both channels have the same leads, with the energy and electrode mass used above. Rotating to the eigenvectors of $V$ then decouples the problem. Setting $q$ to the lead value in (7) and writing $p=\kappa/m$, one has $|D|^2=1+|G|^2$ and

$$T_i=\left[1+\left(\frac{p_i^2+q^2}{2p_iq}\right)^2\sinh^2\kappa_id\right]^{-1}.$$

Here $(\kappa_2-\kappa_1)d=55.55$, well past the threshold. The sum of the two $T_i$ is $6.5175\times10^{-107}$. The composed scattering matrix gives the same value to a relative $1.0\times10^{-14}$, whereas the inverse of the stored $M_{22}$ gives $7.7\times10^{-121}$, too small by a factor of $8\times10^{13}$.

The scattering matrix has a limit here too. The weaker eigenchannel should transmit $1.8\times10^{-155}$, but the computed matrix yields $1.0\times10^{-140}$. Its amplitude lies below the rounding of entries set by the stronger channel. Here the total is reliable; an eigenchannel buried that deeply is not.

The total itself can be lost when the parts of a structure favour different channels. Suppose that a second barrier of the same thickness follows, with the same eigenvectors but with the two decay constants exchanged. Whatever passes must then use the weak eigenchannel of one barrier or the other. Once that channel has sunk below the rounding of the strong one, the composed total is far too large.

## Slicing error is a separate matter

Rounding accuracy says how well the staircase potential is solved, not how well the staircase represents the oxide. In a uniform field $F$ the true equation is linear in $z$, $\psi''\propto(V_0-eFz-E)\psi$, and Airy functions solve it. For 8 nm they give $T=7.746551\times10^{-38}$.

Midpoint potentials leave a local error of order $h^3$ per slice, and hence a total of order $h^2$. The relative errors for 100, 200, 400 and 800 slices are $4.4\times10^{-5}$, $1.15\times10^{-5}$, $2.9\times10^{-6}$ and $7.3\times10^{-7}$. Starting from 50 slices, the successive ratios are 3.42, 3.85, 3.96 and 3.99. They approach 4, as a leading $h^2$ error with an $h^4$ correction should. With 400 slices the discretisation error exceeds the rounding error by more than eight orders of magnitude, so more slices, not more digits, would improve this $T$.

## The numbers beside a real oxide

The parameters are rough values for electrons at a silicon–silica interface, and 8 nm is roughly the thickness of a tunnel oxide in floating-gate memory. The field is about 0.2 of a rough breakdown field of 10 MV/cm. The oxide drops 1.6 eV, so the barrier at the exit is still 1.4 eV above the electron, which tunnels through the full thickness.

The model is far less certain than its arithmetic. Changing one assumption at a time multiplies $T$ by these factors:

- two-band oxide dispersion with the same band-edge mass: $8\times10^4$;
- oxide mass 0.42 in place of 0.5: $1.1\times10^3$;
- image force: about 70 with the optical permittivity 2.15 for the oxide and the divergence cut off at the electrode band edge (about 7 with the static permittivity 3.9, and about 36 if the cutoff is raised by 1.5 eV);
- thickness 7.7 nm in place of 8 nm, at the same field: 13;
- energy at the triangular-well level, 0.133 eV: 2.2 (an upper estimate, since the electron layer screens the field and lowers the level);
- silicon mass 0.19 in place of 0.92: 1.8;
- in-plane energy $k_BT$ at 300 K: 1.4.

The first two are not independent corrections, since a mass fitted with one dispersion should not be carried over to the other. As a prediction for a device, $T$ is uncertain by several orders of magnitude.

A current estimate shows what such a $T$ means. If the whole field ends on the electron layer, Gauss's law gives a sheet density of $4.3\times10^{12}$ cm$^{-2}$. With all electrons in the lowest subband, the zero-temperature Fermi energy is 0.027 eV, close to $k_BT=0.026$ eV, so the layer is on the border of degeneracy. At 300 K only about half of the electrons occupy that subband, the rest lying in higher subbands and in the other valleys; the estimate below ignores this. An electron of momentum $p_z$ in the silicon field $F_{\rm Si}$ returns to the interface after $2p_z/(eF_{\rm Si})$, which gives $3.3\times10^{13}$ attempts per second if that field is uniform. Screening by the layer itself roughly halves this rate, a small change beside the uncertainty of $T$. The rate per area is

$$4.3\times10^{12}\times3.3\times10^{13}\times7.7\times10^{-38}\approx1.1\times10^{-11}\ \text{cm}^{-2}\,\text{s}^{-1},$$

or $1.7\times10^{-30}$ A/cm$^2$: one electron per square centimetre in about 3000 years.

Another assumption that real oxides break is freedom from defects. A trap splits the path into two legs whose transmissions multiply to about $T$. The slower leg is fastest when both equal $\sqrt T$. If traps cover a fraction $10^{-5}$ of the area, an assumed figure, the trap path exceeds the direct one by $10^{-5}/\sqrt T\approx4\times10^{13}$. This is a crude scale that ignores capture physics, but it suggests that defects, not ideal direct tunnelling, are likely to set the leakage under these conditions. The full set of values is in the numerical output below.

## Calculated quantities

```
INPUTS (rough Si/SiO2 regime)
barrier 3.1 eV, energy 0.1 eV, field 2.0 MV/cm
masses: oxide 0.5, silicon 0.92; slice 0.020 nm
machine epsilon 2.22e-16
ONE CHANNEL: relative errors of T, and |det M - 1|
d/nm  T          err S    err 1/M22  |det M-1|  T forward
  1  2.1143e-06  2.9e-15  5.2e-16    2.3e-11    2.11e-06
  2  1.8344e-11  1.5e-15  1.2e-15    3.0e-06    1.83e-11
  4  4.3335e-21  4.4e-15  1.1e-15    1.1e+04    5.11e-13
  6  6.4195e-30  4.4e-15  2.6e-15    2.9e+13    5.23e-03
  8  7.7466e-38  6.5e-15  5.1e-15    4.8e+21    1.80e+06
8 nm: |M22| = 3.593e+18, eps/T = 2.87e+21
8 nm: |R+T-1| from S = 1.6e-15
8 nm: R + T forward from M = 1.80e+06
8 nm: smallest |1 - r'r| = 0.990
change of T for q = 2 instead of 10 1/nm: 4.4e-16
energy 4.0 eV: T = 0.96816, relative error 4.0e-16
SLICING, 8 nm: Airy T = 7.746551e-38
N =  50: relative error of T 1.513e-04
N = 100: relative error of T 4.420e-05
N = 200: relative error of T 1.149e-05
N = 400: relative error of T 2.901e-06
N = 800: relative error of T 7.271e-07
error ratios on halving: 3.423, 3.846, 3.961, 3.990
TWO CHANNELS: 20 nm, 400 slices, diagonal barriers 3, 6 eV
coupling 0.5 eV; difference of kappa*d = 55.55
total T analytic 6.5175e-107
total T from S   6.5175e-107, relative error 1.0e-14
total T from inverse of M22 7.7452e-121
weak eigenchannel: analytic 1.77e-155, from S 1.02e-140
NEGLECTED EFFECTS, 8 nm: factor on T
image force: 69.4
two-band oxide dispersion: 7.87e+04
oxide mass 0.42: 1.13e+03
silicon mass 0.19: 1.8
in-plane energy kT, 300 K: 1.38
energy at triangular-well level: 2.24
thickness 7.7 nm: 13.3
triangular-well level 0.133 eV; kT 0.0259 eV
sheet density 4.31e+12 cm^-2, Fermi energy 0.0272 eV
field / rough breakdown field: 0.20
attempt frequency 3.26e+13 1/s
ideal current density 1.74e-30 A/cm^2
mean wait per electron and cm^2: 2.91e+03 years
crude trap-assisted / direct (coverage 1e-05): 3.6e+13
```
